# Srivastava's Storage-Saving Broyden Mixing and the History-Length Setting

## One unknown, one stored pair

Suppose that a self-consistent calculation has a single unknown density value \(n\). The calculation takes \(n\) in and returns \(n_{\rm out}(n)\). Define the residual

\[
F(n)=n_{\rm out}(n)-n ,
\]

which vanishes at the solution \(n_*\). Let it be linear, \(F(n)=-\varepsilon(n-n_*)\), with \(\varepsilon>0\).

Simple mixing adds a fraction \(\alpha\) of the residual: \(n_1=n_0+\alpha F_0\). The step is \(s_1=n_1-n_0=\alpha F_0\), and the residual changes by

\[
y_1=F_1-F_0=-\varepsilon s_1 .
\]

The ratio \(s_1/y_1=-1/\varepsilon\) is the inverse slope of \(F\). The next step, \(s_2=-(s_1/y_1)F_1=F_1/\varepsilon=n_*-n_1\), therefore lands on the solution, whatever \(\alpha\) was.

The same inverse slope can be written as the simple-mixing value \(-\alpha\) plus a correction:

\[
\frac{s_1}{y_1}=-\alpha+u_1v_1,\qquad u_1=s_1+\alpha y_1,\qquad v_1=\frac1{y_1}.
\]

On a grid of \(N\) points, \(u_1\) and \(v_1\) become vectors and their product becomes an \(N\times N\) matrix. That matrix need not be formed, because applying it to a vector takes one scalar product and one multiplication. Srivastava's storage-saving form of Broyden's method rests on this fact. In a mixer of this form, the history-length setting limits how many such pairs are kept. Programs that store the raw density steps and residual changes instead count those.

## What the mixing parameter does alone

Now \(n\) and \(F\) are real vectors on a uniform grid, and \(a\cdot b=\sum_j a_jb_j\). Let \(J=dF/dn\) be the Jacobian matrix. Near the solution \(F\approx J(n-n_*)\), so a simple-mixing step changes the error \(e=n-n_*\) to \((I+\alpha J)e\). If \(-J\) has an eigenvalue \(\varepsilon\), the error along its eigenvector is multiplied by

\[
1-\alpha\varepsilon .
\]

I take these eigenvalues to be real and positive, as they are in the example below. The error then shrinks in every such direction if \(|1-\alpha\varepsilon|<1\) for all of them, which means

\[
0<\alpha<\frac{2}{\varepsilon_{\max}} .
\]

A small \(\alpha\) is stable, but it leaves the factor for the smallest eigenvalue close to one. A single number cannot suit all directions when the eigenvalues are widely spread.

Newton's method would use the step \(-J^{-1}F\). Broyden's method replaces \(J^{-1}\) by an approximation \(G_m\) learned from the iteration:

\[
s_{m+1}=n_{m+1}-n_m=-G_mF_m .
\]

It starts from an invertible \(G_0\). The choice \(G_0=-\alpha I\) makes the first step a simple-mixing step.

## Learning from a step: least change

After step \(m\) the program knows \(s_m=n_m-n_{m-1}\) and \(y_m=F_m-F_{m-1}\). For a linear residual \(y_m=Js_m\). The new approximation is therefore required to satisfy the secant condition

\[
G_my_m=s_m .
\]

These are \(N\) equations for \(N^2\) matrix elements. Broyden's choice is to change the old matrix as little as possible, measured by the Frobenius norm \(\|E\|^2=\sum_{ij}E_{ij}^2\).

The problem is to find the smallest \(E\) with \(Ea=r\), for given vectors \(a\neq0\) and \(r\). One solution is \(ra^T/(a\cdot a)\), and any other differs from it by a matrix \(R\) with \(Ra=0\). The cross term in the squared norm is proportional to

\[
\sum_{ij}r_ia_jR_{ij}=r\cdot(Ra)=0 .
\]

Hence \(\|E\|^2=\|ra^T/(a\cdot a)\|^2+\|R\|^2\), and the minimum has \(R=0\):

\[
E=\frac{ra^T}{a\cdot a}.
\]

**Type 2** changes the inverse Jacobian least. The change must satisfy \(Ey_m=s_m-G_{m-1}y_m\), so

\[
G_m=G_{m-1}+(s_m-G_{m-1}y_m)\frac{y_m^T}{y_m\cdot y_m}.
\]

**Type 1** changes the Jacobian least. With \(J_{m-1}=G_{m-1}^{-1}\) and the condition \(J_ms_m=y_m\),

\[
J_m=J_{m-1}+p\,s_m^T,\qquad
p=\frac{y_m-J_{m-1}s_m}{s_m\cdot s_m}.
\]

This matrix must be inverted. For brevity write \(G=G_{m-1}\), \(s=s_m\), \(y=y_m\) and \(\sigma=1+s^TGp\). The Sherman–Morrison formula states

\[
(J_{m-1}+ps^T)^{-1}=G-\frac{Gp\,s^TG}{\sigma}.
\]

Multiplying the right side from the left by \(J_{m-1}+ps^T\), and using \(J_{m-1}G=I\), gives

\[
I+ps^TG\left[1-\frac1\sigma-\frac{\sigma-1}{\sigma}\right]=I ,
\]

which proves it for \(\sigma\ne0\). Since \(GJ_{m-1}=I\), we have \(Gp=(Gy-s)/(s\cdot s)\), and therefore

\[
\sigma=1+\frac{s^TGy-s\cdot s}{s\cdot s}=\frac{s^TGy}{s\cdot s}.
\]

The factors \(s\cdot s\) cancel in the correction, and the minus sign turns \(Gy-s\) into \(s-Gy\):

\[
G_m=G_{m-1}+(s_m-G_{m-1}y_m)\frac{s_m^TG_{m-1}}{s_m^TG_{m-1}y_m}.
\]

The number \(\sigma\) is also the ratio \(\det J_m/\det J_{m-1}\). To see this, write \(J_m=J_{m-1}(I+Gps^T)\). The matrix in brackets leaves the \(N-1\) dimensions orthogonal to \(s\) unchanged, which gives \(N-1\) eigenvalues equal to one. Its trace is \(N+s^TGp\), so the remaining eigenvalue is \(1+s^TGp=\sigma\). A vanishing type 1 denominator thus means that the updated Jacobian is singular.

## From matrices to vector pairs

Both updates have the form

\[
G_m=G_{m-1}+u_mv_m^T,\qquad u_m=s_m-G_{m-1}y_m ,
\]

with

\[
v_m=\frac{G_{m-1}^Ts_m}{s_m^TG_{m-1}y_m}\ \text{(type 1)},\qquad
v_m=\frac{y_m}{y_m\cdot y_m}\ \text{(type 2)}.
\]

In both cases \(v_m\cdot y_m=1\), and this is what secures the secant condition: \(G_my_m=G_{m-1}y_m+u_m=s_m\).

Applying the update repeatedly from \(G_0\) gives

\[
G_m=G_0+\sum_{i=1}^{m}u_iv_i^T .
\]

This sum is the same matrix as the dense one, rewritten. Every operation that the method needs can be carried out with the vectors:

\[
\begin{aligned}
u_m&=s_m-G_0y_m-\sum_{i<m}u_i\,(v_i\cdot y_m),\\
G_{m-1}^Ts_m&=G_0^Ts_m+\sum_{i<m}v_i\,(u_i\cdot s_m),\\
s_{m+1}&=-G_0F_m-\sum_{i\le m}u_i\,(v_i\cdot F_m).
\end{aligned}
\]

The second line is needed for type 1 only. There \(u_i\) and \(v_i\) exchange roles because \((u_iv_i^T)^T=v_iu_i^T\). In exact arithmetic, the same starting density and the same \(G_0\) give the same sequence of densities as the dense method.

One iteration runs as follows.

1. Evaluate \(F_m\) and form \(y_m=F_m-F_{m-1}\). Use for \(s_m\) the step that was really taken.
2. Compute \(u_m\) from the old pairs. For type 1, also compute \(t=G_{m-1}^Ts_m\).
3. Set \(v_m=t/(t\cdot y_m)\) or \(v_m=y_m/(y_m\cdot y_m)\), and store the pair.
4. Compute \(s_{m+1}\) and add it to the density.

The store holds \(2m\) vectors of length \(N\), plus a few work vectors, in place of \(N^2\) matrix elements. It is smaller when \(m<N/2\). Each term of a sum costs about \(4N\) additions and multiplications. For large \(m\), an iteration therefore costs about \(8mN\) operations for type 2 and \(12mN\) for type 1, beyond the evaluation of \(F_m\). This count assumes that \(G_0\), and for type 1 also \(G_0^T\), can be applied cheaply. A multiple of the identity or a diagonal matrix qualifies.

Two details of the grid matter. On a uniform grid the volume per point cancels between numerator and denominator of \(v_i\cdot F\), so plain sums suffice. On a grid with unequal positive weights \(w_j\), the variables \(\sqrt{w_j}\,n_j\) and \(\sqrt{w_j}\,F_j\) make plain scalar products equal to integrals, and the recursion applies to them with \(G_0\) transformed accordingly.

The electron number is also safe if \(G_0=-\alpha I\) and the starting density has the right number. Every residual then sums to zero, because \(n_{\rm out}\) and \(n\) contain equally many electrons. The first step sums to zero, hence so do \(y_1\) and \(u_1\). Each later step is a combination of a residual and earlier \(u_i\), so the argument repeats. Another \(G_0\) must itself turn zero-sum vectors into zero-sum vectors.

## Undamped steps need even less

If the full step \(s_m=-G_{m-1}F_{m-1}\) was taken, then

\[
u_m=s_m-G_{m-1}F_m+G_{m-1}F_{m-1}=-G_{m-1}F_m ,
\]

because the first and last terms cancel. The vector \(u_m\) is the step that the old matrix would have proposed. The new matrix proposes

\[
s_{m+1}=-G_{m-1}F_m-u_m(v_m\cdot F_m)=(1-v_m\cdot F_m)\,u_m .
\]

The newest pair thus changes the length of the proposed step, and possibly its sign, but not its line. Its effect on other directions appears in later iterations.

For type 1 this removes one of the two families of vectors. Let \(w=-G_{m-1}F_m=u_m\). Then \(s_m^TG_{m-1}F_m=-s_m\cdot w\) and \(s_m^TG_{m-1}F_{m-1}=-s_m\cdot s_m\), so that

\[
s_m^TG_{m-1}y_m=s_m\cdot s_m-s_m\cdot w ,
\]

\[
1-v_m\cdot F_m=1+\frac{s_m\cdot w}{s_m\cdot s_m-s_m\cdot w}
=\frac{s_m\cdot s_m}{s_m\cdot s_m-s_m\cdot w}.
\]

The next step is

\[
s_{m+1}=\frac{w}{1-s_m\cdot w/(s_m\cdot s_m)} .
\]

Solving this for \(u_m=w\) and inserting it in the type 1 update gives

\[
G_m=\left(I+\frac{s_{m+1}s_m^T}{s_m\cdot s_m}\right)G_{m-1}.
\]

To obtain \(w\), start with \(-G_0F_m\) and, for \(i=1,\dots,m-1\) in this order, replace \(w\) by \(w+s_{i+1}(s_i\cdot w)/(s_i\cdot s_i)\). The stored steps alone suffice, which halves the history. If steps are damped or cut to a maximum length, the cancellation above is lost and these single-family formulas no longer apply. The pair form remains valid.

The full-step formulas also show where each type breaks down. Type 1 fails when \(s_m\cdot w=s_m\cdot s_m\). For type 2,

\[
1-v_m\cdot F_m=\frac{y_m\cdot(y_m-F_m)}{y_m\cdot y_m}=-\frac{y_m\cdot F_{m-1}}{y_m\cdot y_m}.
\]

If \(y_m\) is orthogonal to the previous residual, the next step is zero and the iteration stalls although \(F_m\) need not vanish. A program should watch for denominators or steps that are small relative to the norms of the vectors involved, and restart from \(G_0\) when they occur.

## What a short history costs

The update enforces the newest secant condition but does not protect the one before it. Since \(G_{m-1}y_{m-1}=s_{m-1}\),

\[
G_my_{m-1}=s_{m-1}+u_m(v_m\cdot y_{m-1}),
\]

and the last term is in general not zero. This is a property of Broyden's method itself, with dense matrices as well as with pairs. Multisecant methods differ in that they impose several secant conditions together.

Deleting old pairs does further damage. Suppose that the pair \((u_1,v_1)\) is deleted after \(m\) updates, with \(m\geq2\). The shortened matrix \(G'_m\) gives

\[
G'_my_m=s_m-u_1(v_1\cdot y_m).
\]

Even the newest condition is now violated unless \(v_1\cdot y_m=0\), because \(u_m\) was computed on the assumption that pair 1 would stay. The order matters. If pair 1 is deleted first, and the new pair \((u_m,v_m)\) is then computed from the pairs that remain, the newest condition holds, because the update enforces it for any old matrix. The remaining older pairs, however, were computed with pair 1 present. Two ways to limit the history avoid such leftovers.

- **Restart.** Discard all pairs. The next step uses \(G_0\) alone.
- **Rebuild.** Keep the last \(k\) raw pairs \((s_i,y_i)\) and recompute their \(u_i,v_i\) from \(G_0\), oldest first. The newest secant condition then holds again. The cost is of order \(k^2N\) operations, and at most \(4k\) vectors are held.

The rebuilt matrix is not the full-history matrix, so the iteration takes a different path.

## A worked case

Four spin-paired electrons move in one dimension in the trap \(\tfrac12\omega^2x^2\) with \(\omega=0.5\) hartree. They repel each other through the Hartree potential

\[
v_{\rm H}(x)=\int\frac{n(x')\,dx'}{\sqrt{(x-x')^2+1}}
\]

in atomic units. Exchange and correlation are left out, so this is a model of the iteration and not of a material. The grid has 161 points from \(-8\) to \(8\) bohr, and the kinetic energy uses three-point differences. Each evaluation of \(n_{\rm out}\) diagonalizes the Hamiltonian and doubly occupies the two lowest orbitals. The starting density is proportional to \(e^{-(x-1)^2/4}\) and contains four electrons. The norm is \(|f|=(h\sum_jf_j^2)^{1/2}\) with \(h=0.1\) bohr. Iteration stops when \(|F|\le10^{-10}\) bohr\(^{-1/2}\).

Central differences of \(F\) at the converged density give the Jacobian. The eigenvalues of \(-J\) lie between 1.00 and 2.79, so simple mixing is stable near the solution for \(\alpha<2/2.785=0.718\). With \(\alpha=0.2\) the slowest factor is \(1-0.2\times1.00=0.80\). The last two residual norms of the simple-mixing run have the ratio 0.796.

For the first type 2 update, \(|s_1|=0.2\times1.86=0.372\) bohr\(^{-1/2}\). The new residual gives \(|u_1|=0.1975\) bohr\(^{-1/2}\) and \(v_1\cdot F_1=-0.900\). Hence

\[
|s_2|=(1+0.900)\times0.1975=0.375\ \text{bohr}^{-1/2}.
\]

Since \(u_1=-G_0F_1=\alpha F_1\), this is the simple-mixing step made 1.90 times longer. One pair has raised the effective mixing parameter for this step from 0.2 to 0.38.

Residual norms in bohr\(^{-1/2}\):

| Step | Type 1 | Type 2 | Simple |
|---:|---:|---:|---:|
| 0 | 1.86 | 1.86 | 1.86 |
| 4 | 3.9e-2 | 4.7e-2 | 2.8e-1 |
| 8 | 1.5e-3 | 1.1e-3 | 8.5e-2 |
| 12 | 9.5e-5 | 9.3e-5 | 2.6e-2 |
| 16 | 1.2e-6 | 7.7e-8 | 8.0e-3 |
| 20 | 2.2e-8 | 6.5e-10 | 2.5e-3 |

Type 1 needs 25 steps, type 2 needs 23 and simple mixing needs 89. One run does not rank the two types. Nor is \(\alpha=0.2\) the best simple mixing. Equal and opposite factors at the two ends of the spectrum require \(\alpha=2/(1.00+2.785)=0.53\), with factor 0.47. At that rate, reducing the residual from 1.86 to \(10^{-10}\) would take about 32 steps. This linear estimate uses a spectrum that is not known beforehand, whereas the Broyden runs started from \(\alpha=0.2\) without it.

The dense forms were also run from the same start. Type 1 updated the matrix \(J_m\) and solved a linear system for each step, and type 2 updated the matrix \(G_m\). Over all iterations and grid points, the densities differ from those of the pair form by at most \(1.2\times10^{-11}\) bohr\(^{-1}\) for type 1 and \(2.5\times10^{-13}\) bohr\(^{-1}\) for type 2.

The last type 2 step used 22 pairs, or \(2\times22\times161=7084\) stored numbers, against \(161^2=25\,921\) for the matrix. With 22 pairs on a grid of \(100^3\) points and 8 bytes per number, the pairs would occupy 0.35 GB and the matrix 8 TB.

The type 2 history also shows how large the secant errors become. With pair 1 removed, the error in the newest secant condition, relative to \(|s_m|\), reaches 0.44 at its largest over the run. With all pairs kept, the error in the previous condition, relative to \(|s_{m-1}|\), reaches 0.38.

## Choosing the settings

**History length.** If it is at least as large as the number of iterations actually taken, nothing is deleted, and a mixer that uses the pair form above follows the dense method. This does not prove that a longer history always converges faster, because pairs gathered far from the solution describe a different Jacobian. Two families of \(m\) vectors in 8-byte numbers take \(16mN\) bytes. If this is too much, find out how the program shortens its history. Deleting a finished \((u,v)\) pair after the newest update in general violates the newest secant condition. Rebuilding restores that condition, and after a restart the next update enforces it for the new step. For undamped type 1 steps, the single-family form allows twice the history in the same memory.

**Mixing parameter.** It still matters after the first step. In type 2 each \(v_i\) is parallel to \(y_i\), so a vector orthogonal to all stored \(y_i\) is still multiplied by \(-\alpha\). A value below \(2/\varepsilon_{\max}\) makes the starting matrix a stable mixer near the solution. This does not guarantee convergence of the Broyden iteration from a distant density.

**Accuracy of each evaluation.** If each residual carries an error of norm up to \(\eta\), then \(y_m\) carries one of up to \(2\eta\). The new pair is reliable only while \(2\eta\) is small compared with \(|y_m|\), which itself shrinks as the iteration converges.

**When to restart.** If the atomic positions, the basis or the occupation rule change, \(F_m\) and \(F_{m-1}\) belong to different functions. Their difference then contains the change of the function as well as the response to \(s_m\), and it should not enter the history. Discard the stored pairs, or at least form no pair across the change.
